Thermal occupancy variance of independent traps with uniform energy density

**Theorem.** Let a device contain electron traps that satisfy four assumptions.

(A1) Each trap is empty or holds one electron. An empty trap has one state and a filled trap has g states of equal energy, so g = 2 for a free spin.

(A2) The traps do not interact. The energy Eᵢ of an electron in trap i is fixed in time and independent of the other occupancies.

(A3) All traps are in equilibrium with one reservoir of Fermi energy μ and temperature T.

(A4) The levels have uniform density D, counted as traps per unit energy in the whole device, between E₁ and E₂. Sums over levels may be replaced by integrals with this density.

Define μ′ = μ + kT ln g and let f(E) be the probability that a level at E is filled. The number N of trapped electrons then has the thermal variance

Var N = D kT [f(E₁) − f(E₂)],  (1)

and, when both band edges lie many kT from μ′ on opposite sides,

Var N = D kT.  (2)

In this wide band, levels within a distance w of μ′ supply the share tanh(w/2kT) of the variance.

The variance describes fluctuations in time within one device. Every level fluctuates a little at T > 0. The contribution of a level many kT from μ′ is exponentially small.

**Lemma 1 (one trap).** The occupancy n of a trap at energy E has

f = 1/(1 + exp[(E − μ′)/kT]),  Var n = f(1 − f).  (3)

Proof. A state with n electrons and energy nE has the Gibbs weight exp[−n(E − μ)/kT]. The empty trap has total weight 1. The filled trap has g states, with total weight

g exp[−(E − μ)/kT] = exp[−(E − μ − kT ln g)/kT] = exp[−(E − μ′)/kT].

Call this weight z. Then f = z/(1 + z) = 1/(1 + 1/z), which is the first part of (3). Since n is 0 or 1, n² = n, and therefore

Var n = ⟨n²⟩ − ⟨n⟩² = f − f² = f(1 − f). ∎

Degeneracy only moves the centre of the distribution from μ to μ′. It does not change the shape.

**Lemma 2 (many traps).** Under A1 to A3,

Var N = Σᵢ fᵢ(1 − fᵢ).  (4)

Proof. The energy is a sum over traps, so the Gibbs weight is a product of one factor per trap. The occupancies are statistically independent, and ⟨nᵢnⱼ⟩ = ⟨nᵢ⟩⟨nⱼ⟩ for i ≠ j. In the variance of N = Σᵢ nᵢ all covariances vanish, leaving the single-trap variances. ∎

**Lemma 3 (variance as a slope).**

f(1 − f) = −kT df/dE.  (5)

Proof. Write y = (E − μ′)/kT, so f = 1/(1 + eʸ) and 1 − f = eʸ/(1 + eʸ). Differentiation gives

df/dE = −(1/kT) eʸ/(1 + eʸ)² = −(1/kT) f(1 − f).

Multiplication by −kT gives (5). ∎

**Proof of the theorem.** By A4 the sum (4) becomes an integral, and (5) makes the integrand a derivative:

Var N = D ∫ f(1 − f) dE = −D kT ∫ (df/dE) dE = D kT [f(E₁) − f(E₂)],

with all integrals running from E₁ to E₂. This is (1). If E₁ lies far below μ′ and E₂ far above it, f(E₁) → 1 and f(E₂) → 0, which gives (2).

For the share, integrate only from μ′ − w to μ′ + w and set s = w/kT. The result, divided by D kT, is

f(μ′ − w) − f(μ′ + w) = 1/(1 + e⁻ˢ) − 1/(1 + eˢ)
= eˢ/(1 + eˢ) − 1/(1 + eˢ)
= (eˢ − 1)/(eˢ + 1) = tanh(s/2). ∎

**Remark 1 (where the factor kT comes from).** At E = μ′ the occupation is 1/2 and f(1 − f) has its maximum, 1/4, at every temperature. The area under f(1 − f) is kT, so the curve has the area of a rectangle of height 1/4 and width 4kT. Heating does not make the central level noisier. It widens the strip of levels that take part.

A level 2kT from μ′ has variance 0.105, and one 5kT away has 0.0066. Half of the total comes from within 1.10kT of μ′, 76% from within 2kT, and 98.7% from within 5kT. Deep levels stay filled and high levels stay empty.

**Remark 2 (noise and response).** Because f depends on E − μ, df/dμ = −df/dE. Summing (5) over levels gives

Var N = kT d⟨N⟩/dμ.

For a uniform wide band, raising μ by δ fills Dδ more traps on average. The same D therefore sets both the equilibrium shift of the mean charge, reached once all traps have had time to respond, and its thermal noise. The time course of bias instability in real devices, and any creation of new traps, lie outside this model.

**Remark 3 (narrow band).** If kT is much larger than |E₁ − μ| and |E₂ − μ|, the exponential exp[−(E − μ)/kT] tends to 1 throughout the band. Then f → g/(1 + g), and

Var N → D(E₂ − E₁) g/(1 + g)².

In this limit the variance no longer depends on T, because every level in the band already takes part.

**Proposition (randomly placed levels).** Let the levels be scattered independently, with mean density D over a wide band. The thermal variance then differs from device to device. Its mean is D kT and its relative standard deviation is

1/√(6 D kT).  (6)

A single snapshot of N in each of many devices has the larger variance D ∫ f dE.

Proof. Divide the energy axis into cells dE. Each cell holds a level with probability D dE, independently of the others. Let a level at E contribute h(E) to some sum. The cell has mean contribution h D dE and variance h² D dE, up to terms of order (dE)². The sum therefore has mean D∫h dE and variance D∫h² dE.

Take h = f(1 − f). The mean is D kT. From (5), dE = −kT df/[f(1 − f)], so

D ∫ f²(1 − f)² dE = D kT ∫₀¹ f(1 − f) df = D kT (1/2 − 1/3) = D kT/6.

The square root divided by D kT is (6).

For a snapshot, a cell holds a filled level with probability D f dE and then contributes 1. The variance is D∫f dE, which is also the mean of N. ∎

The snapshot variance includes the different level positions in different devices. It must not be compared with (2).

**Corollary (threshold noise).** Let the traps form a sheet between a SiO₂ interlayer and a high-k film of thickness t_h and permittivity ε_h. Let A be the gate area and ε the permittivity of SiO₂. With each electron's charge spread evenly over the sheet, one trapped electron raises the threshold voltage by

η = e t_g/(ε A),  t_g = t_h ε/ε_h,  (7)

and the thermal standard deviation of the threshold is σ_V = η√(D kT).

Proof. Threshold is defined by a fixed channel potential and a fixed channel charge, so the field in the interlayer stays the same. By Gauss's law the sheet charge −e/A changes the field in the high-k film, counted positive towards the gate, by −e/(A ε_h). The gate potential is minus the integral of the field and so must rise by e t_h/(A ε_h), which is (7). The threshold shift is ηN, and its standard deviation is η times that of N. ∎

**Worked example.** A transistor has a gate of 100 nm × 50 nm, a 0.8 nm interlayer and 4.0 nm of HfO₂. The relative permittivities are 3.9 and 20. The interface holds 10¹² traps per cm² and eV, from 0.5 eV below μ to 0.5 eV above it, with g = 2 and T = 300 K.

The area is 5000 nm² = 5 × 10⁻¹¹ cm², so

D = 10¹² × 5 × 10⁻¹¹ = 50 per eV,
Var N = 50 × 0.02585 = 1.29.

The standard deviation is 1.14 electrons. The band holds 50 traps, but the strip of width 4kT = 0.103 eV holds about 5.2. The centre μ′ lies 0.018 eV above μ, and the finite band edges lower the variance by a relative 10⁻⁸.

Replacing the sum by an integral is accurate here for even spacing: the sum (4) over 50 levels 0.02 eV apart also gives 1.2926. For random levels, (6) predicts a relative scatter of 0.359. A sample of 20,000 random devices gave a mean variance of 1.295 and a scatter of 0.361. One device may thus depart from D kT by a third or more.

For the snapshot, f(μ′ + x) + f(μ′ − x) = 1, so the smooth step has the same area as a sharp one at μ′, apart from negligible tails. Its variance is 50 × (0.5 + 0.0179) = 25.9, and the sample gave 25.8. This is twenty times the thermal variance.

On the gate side t_g = 4.0 × 3.9/20 = 0.78 nm. Equation (7) gives η = 0.724 mV, and

σ_V = 0.724 mV × 1.137 = 0.82 mV.

At 125 °C, with D held fixed, the variance grows by 398.15/300 to 1.72, and σ_V becomes 0.95 mV.

**Remark 4 (finite record).** Equilibrium noise includes traps too slow to switch during a measurement. Let a trap capture at rate c and emit at rate b. Its filling probability p obeys dp/dt = c(1 − p) − bp, so p relaxes to f = c/(c + b) with time constant τ = 1/(c + b). A trap filled at time zero is filled at time s with probability f + (1 − f)e^(−s/τ). Hence

⟨n(0)n(s)⟩ − f² = f(1 − f)e^(−s/τ).

In a record of length t, the expected variance about the record's own mean is f(1 − f) minus the variance of that mean. The latter is

f(1 − f)(2/t²) ∫₀ᵗ (t − s)e^(−s/τ) ds = f(1 − f)(2/t²)[tτ − τ²(1 − e^(−t/τ))].

With x = τ/t, the visible fraction is therefore

1 − 2x + 2x²(1 − e^(−1/x)).

It tends to 1 for fast traps and to zero for slow ones. If τ is spread evenly on a logarithmic scale from 10⁻⁶ to 10⁶ s, independently of energy, a record of 1000 s shows on average 0.717 of the variance. This supposes that the measurement resolves the fastest traps.

**Remark 5 (unequal steps).** In a real channel the threshold step depends on where the trap sits. If the steps ηᵢ are independent of the levels and of one another, the voltage variance averaged over devices is D kT⟨η²⟩. For an exponential distribution ⟨η²⟩ = 2⟨η⟩², so at fixed mean step the square root of this average rises by √2, to 1.16 mV. Single devices also differ more. For randomly placed levels, the argument that led to (6) now gives the voltage variance a relative scatter of √⟨η⁴⟩/(⟨η²⟩√(6 D kT)). For exponential steps ⟨η⁴⟩ = 24⟨η⟩⁴, and the scatter is √6 × 0.359 = 0.88. The variance of N is untouched.

**Remark 6 (non-uniform density).** Let the density be D exp[(E − μ′)/E₀] and let a = kT/E₀ < 1. Using f as the variable, exp[(E − μ′)/kT] = (1 − f)/f, and D kT is multiplied by

∫₀¹ [(1 − f)/f]ᵃ df = Γ(1 − a)Γ(1 + a) = πa/sin(πa).

The first equality is the beta integral; the second uses Γ(1 + a) = aΓ(a) and the reflection formula. For E₀ = 0.1 eV the factor is 1.12. For a uniform density, levels more than 5kT from μ′ supply only 1.3% of the variance. The density out there therefore matters little, unless it is many times larger than near μ′.

**Remark 7 (repulsion).** In mean field, add the energy U(N − N₀)²/2, where N₀ is the mean of N without repulsion. The free distribution of N is needed first. Weighting it by e^(λN) is the same as raising μ by λkT, which raises the mean by DλkT. The derivative of ln⟨e^(λN)⟩ with respect to λ is this weighted mean, so

ln⟨e^(λN)⟩ = λN₀ + D kT λ²/2,

the form of a Gaussian of variance D kT. Repulsion multiplies it by exp[−U(N − N₀)²/2kT]. Treating N as continuous and adding the coefficients in the exponent,

1/Var N = 1/(D kT) + U/kT,  Var N = D kT/(1 + DU).

One electron changes the sheet potential by e/(C_g + C_c), where C_g = εA/t_g and C_c are the capacitances to gate and channel. Thus U ≤ e²/C_g = eη = 0.724 meV. Then DU is at most about 0.036, and for evenly spaced levels the variance falls by at most about 3.5% in this estimate. Randomly placed levels can bunch near μ′, and the fall is then larger. Close pairs repel more strongly than the average, and this estimate leaves them out.

**Remark 8 (exchange with the gate).** Under bias the gate's Fermi energy lies Δ below that of the channel, and A3 fails if traps exchange electrons with both. Take g = 1 and let r be the ratio of gate to channel rates. Balancing capture and emission gives f = (f_c + r f_g)/(1 + r), where f_c and f_g are the two equilibrium occupations. With α = 1/(1 + r) and β = r/(1 + r), expansion gives

f(1 − f) = αf_c(1 − f_c) + βf_g(1 − f_g) + αβ(f_c − f_g)².

Let the band extend many kT beyond both Fermi energies, and let r be the same for all levels. The first two terms then integrate to kT. For the third, use

(f_c − f_g)² = f_c(1 − f_g) + f_g(1 − f_c) − f_c(1 − f_c) − f_g(1 − f_g).

The first two products differ by f_c − f_g, which integrates to Δ, and the second is e^(−Δ/kT) times the first. Their sum integrates to Δ coth(Δ/2kT). The added variance is therefore

D r/(1 + r)² [Δ coth(Δ/2kT) − 2kT].

Comparing tunnelling exponents alone, with rough barriers of 3.1 and 1.5 eV and masses of 0.5 and 0.2 electron masses for SiO₂ and HfO₂, gives, for a level at μ, r ≈ 2.5 × 10⁻⁵ at 0.5 V on the gate with 0.3 V across the stack. With this r for every level, the addition is about 0.04% of D kT. At 1.5 V, with 1.0 V across the stack, r ≈ 2.5 × 10⁻³, and the formula gives about 14%. That figure needs the same r for every level and a band reaching below the gate's Fermi energy, 1.5 eV under μ. The band of the worked example ends 0.5 eV under μ, so with constant r the third term integrates to only about αβ × 0.5 eV, and the addition is about 4%. Lower levels also face higher barriers, which raise the tunnelling exponent of the high-k film more than that of the interlayer and so reduce r. With r evaluated level by level, the addition falls below 1%. Prefactors and phonons are omitted, so these are at best orders of magnitude. Both cases measure the barriers from μ, which implies a gate barrier to HfO₂ of 1.7 eV in the first case and 2.0 eV in the second. Using 2.0 eV in the first lowers r to about 4 × 10⁻⁶, and using 1.7 eV in the second raises it to about 6 × 10⁻². A barrier of 3.1 eV also puts μ at the silicon conduction-band edge, so levels below μ face the silicon gap and can exchange with the channel only with the help of phonons; for them r may differ widely from this estimate.

**Remark 9 (the real case).** The layers, trap density and barriers are rough typical values for a HfO₂ gate stack with a fairly thick high-k film; at about 2 nm the tunnelling estimate of Remark 8 makes the gate rates comparable to the channel rates or larger, and A3 then fails under bias. Real traps are also spread in depth, which spreads η and τ. Of the estimates above, unequal steps move the mean voltage variance most, by a factor of 2 for exponential steps, while the finite record lowers the visible variance by 28% for the range of τ assumed in Remark 4. That figure depends on the range: with τ spread from 10⁻⁶ to 10¹² s about half of the variance is lost, an effect as large as that of unequal steps. At this gate area the voltage variance of randomly placed levels also scatters between devices, by 36% for equal steps and 88% for exponential ones. In the two bias cases of Remark 8 the interlayer field is 1.9 and 6.3 MV/cm. Lifetime broadening ħ/τ is negligible: at τ = 10⁻⁶ s it is 2.5 × 10⁻⁸ of kT. The remaining figures are in the numerical output.

Computed values

```
gate length, width: 100, 50 nm
interlayer, high-k thickness: 0.8, 4.0 nm
relative permittivities: 3.9, 20.0
trap density: 1.0e+12 per cm2 and eV
trap band: 0.5 eV to each side of mu
temperature: 300 K, kT = 0.02585 eV
mu_eff - mu for g = 2: 0.0179 eV
D in device: 50.0 per eV
traps in band: 50
Var N = D kT: 1.2926
standard deviation of N: 1.137 electrons
Var N, exact sum over even ladder: 1.2926
equivalent width 4kT: 0.1034 eV
active levels 4 D kT: 5.17
f(1-f) at 0 kT from mu_eff: 0.25000
f(1-f) at 2 kT from mu_eff: 0.10499
f(1-f) at 5 kT from mu_eff: 0.00665
share of variance within 1 kT: 0.4621
share of variance within 2 kT: 0.7616
share of variance within 3 kT: 0.9051
share of variance within 5 kT: 0.9866
half of variance within: 1.0986 kT
device scatter of variance, relative: 0.359
sampled mean of device variance: 1.295
sampled relative scatter: 0.361
snapshot variance across devices: 25.90
sampled snapshot variance: 25.80
oxide-equivalent thickness, gate side: 0.780 nm
oxide-equivalent thickness, total: 1.580 nm
threshold shift per electron eta: 0.7238 mV
threshold noise sigma_V: 0.823 mV
exponential steps, sampled variance factor: 2.01
exponential steps, sigma_V: 1.164 mV
tau range: 1e-06 to 1e+06 s, record 1000 s
fraction of variance seen in record: 0.717
density scale E0 = 0.1 eV, factor: 1.1190
largest mean pair energy U: 0.7238 meV
D U: 0.0362, variance factor: 0.9651
barriers SiO2, HfO2: 3.1, 1.5 eV
tunnel masses SiO2, HfO2: 0.5, 0.2 m_e
gate bias 0.5 V, drop over stack 0.3 V:
  interlayer field: 1.90 MV/cm
  gate/channel rate ratio: 2.5e-05
  added variance / (D kT): 4.3e-04
gate bias 1.5 V, drop over stack 1.0 V:
  interlayer field: 6.33 MV/cm
  gate/channel rate ratio: 2.5e-03
  added variance / (D kT): 1.4e-01
band-edge loss, relative: 1.0e-08
broadening at shortest tau / kT: 2.5e-08
Var N at 398.15 K: 1.7155
sigma_V at 398.15 K: 0.948 mV
```
